Lineup change from a proton transfer near a GaAs(001) contact

**Problem**

A metal covers a GaAs(001) surface. Along the normal z, which points from the metal into the semiconductor, Ga and As planes alternate with spacing d = a/4. Each plane has one atom per surface cell of area A = a²/2. Take a = 0.565 nm and electronic dielectric constant ε∞ = 10.9.

In a first-principles calculation the nuclear charges can be changed at will. One proton per surface cell is moved from one plane to the next plane away from the metal, while the number of electrons and all nuclear positions stay fixed.

(a) Which atoms result, and what potential step would the moved charge produce without screening?

(b) Show by linear response that the potential deep in the semiconductor, measured from the metal, changes by about 1.5 V, even though the two planes are only one atomic spacing apart.

(c) With a starting n-type barrier of 0.80 eV and a gap of 1.42 eV (both rough values), what does this imply for the barrier?

Assume in (a) and (b) that the Fermi level lies in the gap, that there are no free carriers, and that the pair lies beyond the reach of the metal's evanescent states.

**Hints**

1. The perturbation is a pair of charged planes. What is the field between them, and what is it outside?

2. The static response is symmetric: the potential at point 2 due to a charge at point 1 equals the potential at point 1 due to the same charge at point 2. Put a test charge sheet deep in the semiconductor and ask for its potential at the two atomic sites.

3. A quarter turn about z through an atom, combined with z → −z, maps zincblende onto itself. What does it do to a field along z?

**Solution**

*(a) The bare step.* Ga has 31 protons and As has 33. Moving one from As to Ga leaves 32 on each, so the pair becomes two Ge planes. Moving one from Ga to As gives Zn and Se. Whether the transfer is outward depends on which plane is nearer the metal.

For an outward transfer the inner plane, at z₁, gains the charge −e per cell, and the outer plane, at z₂ = z₁ + d, gains +e. The plane-averaged field vanishes outside the pair. Between the planes it has magnitude e/(ε₀A) and points towards the metal, so the potential rises outward by

Δφ_bare = e d/(ε₀A).

With e/ε₀ = 18.095 V nm, d = 0.1412 nm and A = 0.1596 nm²,

Δφ_bare = 18.095 × 0.1412/0.1596 V = 16.01 V.

*(b) Reciprocity.* Let v be the Coulomb interaction and χ the static response of the electron charge to an external potential. An external charge ρ produces the total potential

φ = vρ + vχvρ = Wρ.

Both v and χ are symmetric, χ because it is a second derivative of the energy with respect to the external potential. Hence W is symmetric, and any two external charges obey

∫ρ₂φ₁ d³r = ∫ρ₁φ₂ d³r.

Let ρ₁ be the proton transfer, with the metal held at zero potential. Its far potential is a constant Δφ. Let ρ₂ be a uniform sheet of charge σ per area, placed deep in the semiconductor, with no field beyond it. Per surface cell, the two integrals give

σAΔφ = e[φ₂(z₂) − φ₂(z₁)],

where φ₂(z₁) and φ₂(z₂) are the potentials at the atomic sites of the two planes. Therefore

Δφ = (e/σA)[φ₂(z₂) − φ₂(z₁)].

The far potential has become a question about how a uniform displacement field divides its potential rise among atomic planes.

*Symmetry.* Between the metal and the test sheet the displacement has magnitude σ, and the macroscopic potential rises at the rate σ/(ε₀ε∞). The potential at an atom also contains local fields, so the rise from one plane to the next needs an argument.

Choose an atom in plane n and apply the operation of hint 3. The crystal is unchanged, but the displacement reverses. By linearity the potential measured from the chosen atom must change sign. An atom in plane n+1 is carried to one in plane n−1, and all atoms in a plane are equivalent, so

φ₂(n−1) − φ₂(n) = −[φ₂(n+1) − φ₂(n)],

or

φ₂(n+1) − φ₂(n) = φ₂(n) − φ₂(n−1).

All successive rises are equal. Four of them span one lattice constant, over which the total rise is σa/(ε₀ε∞). Each one is therefore σd/(ε₀ε∞), although Ga and As differ. Inserting this,

Δφ = e d/(ε₀ε∞A) = e(a/4)/(ε₀ε∞a²/2) = e/(2ε₀ε∞a).

Numerically,

Δφ = 18.095/(2 × 10.9 × 0.565) V = 1.469 V.

As a test, a zincblende lattice of point dipoles was solved plane by plane, with one sublattice twice as polarizable as the other and the sum of polarizabilities set by the Clausius-Mossotti relation for ε∞ = 10.9. It also gives 1.469 V.

*Why the long-wavelength constant enters.* In a homogeneous medium, with ρ(q) = ∫ρ(z)exp(−iqz)dz, the potential is

φ(q) = ρ(q)/(ε₀q²ε(q)).

For the pair, at small q,

ρ(q) = (e/A)[exp(−iqz₂) − exp(−iqz₁)] ≈ −iqed/A,

so that

φ(q) ≈ −ied/(Aε₀ε(0)q).

A step of height H has the transform −iH/q, which identifies H = ed/(Aε₀ε(0)). The remaining part of φ(q) has no pole at q = 0. It shapes the potential near the planes but adds nothing to the difference between the two sides.

A model makes the point numerically. Take ε(q) = 1 + 1/[1/(ε∞−1) + (q/k)²] with k = 20 nm⁻¹. Summing the Fourier series gives a step of 1.469 V. Dividing the bare step by ε(2π/d) = 1.20 would instead give 13.4 V.

*(c) The barrier.* Electron energies deep in the semiconductor shift by −eΔφ, so the bands fall by 1.47 eV relative to the metal's Fermi level. Moving the proton towards the metal raises them by the same amount. Linear extrapolation of the n-type barrier gives

outward: 0.80 − 1.47 = −0.67 eV,

inward: 0.80 + 1.47 = 2.27 eV.

The first puts the Fermi level above the conduction edge, and the second puts it below the valence edge. Neither agrees with the assumption of no free carriers. The result is thus a response coefficient: 1.47 eV per proton per cell. The Fermi level reaches the conduction edge at the transferred fraction 0.80/1.469 = 0.54, and the valence edge at (1.42 − 0.80)/1.469 = 0.42.

*Comparison with a real contact.* The lattice and dielectric constants are typical of GaAs, but a complete, abrupt exchange of one plane pair is an idealization. Three assumptions deserve a size, each taken separately.

First, real nuclei relax. If they respond harmonically, the static dielectric constant, roughly 12.9, replaces ε∞. The shift becomes 16.01/12.9 = 1.24 eV, which is 16% below the clamped value.

Second, a full transfer changes the polarizability of the pair. In the dipole lattice, now with equal polarizabilities on both sublattices, two planes were given the value that corresponds to a dielectric constant of 16, a rough figure for Ge. The response falls to 0.91 eV per proton (about 0.02 eV lower if one host sublattice is twice as polarizable as the other). This is even below the 16.01/16 = 1.00 eV of a lattice that is Ge-like throughout. The symmetry argument does not cover the mixed lattice, so its response need not lie between those of the two uniform ones. The figure is the rate at the end of the transfer, while 1.47 eV is the rate at its start. If the rate varies steadily, the model places the full shift between the two. First-order theory is therefore only a rough guide to a complete Ge pair.

Third, the shift divided by one plane spacing is a nominal field of 104 MV/cm, far above the breakdown field of bulk GaAs (roughly 0.4 MV/cm). The actual field varies strongly near the pair, because screening is incomplete at short distances, but it dies out within a few plane spacings. The bulk criterion, which concerns carriers accelerated over much longer distances, does not apply to it.

**Variation 1: the pair close to the metal**

*Question.* Metal states decay into the semiconductor and add a density of gap states (D/λ)exp(−z/λ) per volume and energy. How does the shift depend on depth?

*Solution.* Where the potential rises by φ, these states take up the charge density −e²(D/λ)exp(−z/λ)φ. Poisson's equation for the response to the test sheet, written φ₂ = σw/(ε₀ε∞), becomes

w″ = κ²exp(−z/λ)w,  κ² = e²D/(λε₀ε∞),

with w(0) = 0 at the metal and w′ → 1 far away. Reciprocity then gives

Δφ = e[w(z₂) − w(z₁)]/(ε₀ε∞A).

Substitute x = 2κλexp(−z/2λ). Since dx/dz = −x/(2λ), the equation turns into

x²d²w/dx² + x dw/dx − x²w = 0,

whose solutions are the modified Bessel functions I₀(x) and K₀(x). Far away x → 0, where I₀ → 1 and K₀ ≈ −ln(x/2) − γ, with γ Euler's constant. The latter has slope 1/(2λ) in z, so its coefficient must be 2λ. The condition at the metal fixes the other coefficient:

w = 2λ[K₀(x) − K₀(x₀)I₀(x)/I₀(x₀)],  x₀ = 2κλ.

Take the rough values D = 4×10¹⁴ eV⁻¹cm⁻² and λ = 0.3 nm, which give κ = 4.70 nm⁻¹. With plane p at z = pd, the shifts are:

- planes 1→2: 0.46 eV
- planes 4→5: 0.90 eV
- planes 8→9: 1.30 eV
- planes 12→13: 1.43 eV

Integrating the equation for w from z to infinity gives

1 − w′(z) = κ²∫exp(−z′/λ)w(z′)dz′.

The right side is positive and vanishes at large z. The shift therefore stays below 1.47 eV and approaches it with depth. In this model the bulk formula is 12% too large, relative to itself, for planes 8→9, and it fails badly next to the metal.

**Variation 2: the Fermi level leaves the gap**

*Question.* For the full transfer between planes 8 and 9, how much of the linear shift survives once carriers fill the band? Leave out the gap states of Variation 1.

*Solution.* Let V(z) be the filling depth in volts, measured from the band edge, in a parabolic band of mass m at zero temperature. The carrier density is

n = (2meV/ħ²)^(3/2)/(3π²),

and Poisson's equation reads V″ = en/(ε₀ε_s), with ε_s = 12.9. Multiply by V′ and integrate from infinity, where V and V′ vanish. Because n is proportional to V^(3/2), the integral of n over V is (2/5)nV, and

F²/2 = (2/5)enV/(ε₀ε_s),  or  F² = 4enV/(5ε₀ε_s),

where F is the field magnitude at the start of the carrier layer, taken to be at the pair. The opposite charge sits on the metal, so F also acts across the distance L = 1.20 nm from the metal to the centre of the pair. It takes back FL of the shift just beyond the pair. (Deeper in, V falls to zero, so the band edge ends at the Fermi level.) The depth follows from

V + F(V)L = Δφ − Φ/e,

where Φ is the starting barrier for the carriers concerned.

For an outward transfer Φ = 0.80 eV and m = 0.067 electron masses (rough). The solution is V = 0.51 V and F = 1.29 MV/cm = 0.129 V/nm. Just beyond the pair, the surviving shift is

1.469 − 0.129 × 1.20 = 1.31 eV.

For an inward transfer holes fill the valence band, with Φ = 0.62 eV and m = 0.5 electron masses (rough). Now V = 0.38 V and F = 3.95 MV/cm, and 1.00 eV of the shift survives. The heavier mass gives more states at a given depth, and the smaller starting barrier leaves more of the shift to fill the band. Both raise the charge and with it the opposing field.

By Gauss's law the carrier sheet densities, ε₀ε_sF/e, are 9.2×10¹² cm⁻² for electrons and 2.8×10¹³ cm⁻² for holes. Both are small beside the 6.3×10¹⁴ protons moved per cm², yet they matter because their field acts over 1.20 nm instead of one plane spacing. The linear shift was taken with clamped nuclei, whereas the carriers' field is screened with the static constant. Using 10.9 for both lowers the surviving shifts by only about 0.01 eV for electrons and 0.02 eV for holes. These figures are estimates of size. They start from the first-order 1.47 eV, which relaxation and the changed polarizability of a complete pair would reduce, and a single parabolic band without quantum confinement is a crude model here. The electron filling depth of 0.51 V exceeds the height of the L valleys of GaAs, about 0.29 eV above the band edge. Filling the four L valleys in the same way, each with density-of-states mass 0.22 (rough), would lower the surviving shift to about 1.25 eV and the depth to 0.45 V, which stays below the X valleys at about 0.48 eV. The hole depth of 0.38 V likewise passes the split-off band, about 0.34 eV from the valence edge, but adding it and the light holes changes the surviving shift by less than 0.01 eV. Confinement acts in the opposite direction: it raises the levels in the narrow well and so reduces the charge. The Schrödinger and Poisson equations were also solved together, with the same masses and with wave functions that may enter the barrier between the metal and the pair but vanish at the metal. The surviving shifts are then about 1.33 eV for electrons and 1.06 eV for holes. With an L mass along [001] of about 0.11 (from longitudinal and transverse masses 1.9 and 0.075), the L valleys stay empty, but their lowest level lies only about 0.04 eV above the Fermi level. A mass of 0.22 would bring it down to the Fermi level, so the margin is not secure, although the surviving shift hardly changes. Nonparabolic bands are left out throughout. The main values of the simple model are in the numerical output.

Computed values

```
lattice constant a = 0.565 nm
electronic dielectric constant = 10.9
plane spacing d = 0.1412 nm
surface cell area A = 0.1596 nm2
protons moved per area = 6.265e+14 cm^-2
sheet charge = 100.4 uC/cm2
e/eps0 = 18.095 V nm
bare potential step = 16.01 V
screened lineup change = 1.469 eV
lineup change from dipole lattice = 1.469 eV
lineup change from Fourier sum = 1.469 eV
mean field between the planes = 104 MV/cm
model screening wavevector = 20 nm^-1
model eps at q = 2 pi/d: 1.20
wrong step using that eps = 13.4 V
gap-state density (rough) = 4e+14 /(eV cm2)
gap-state decay length (rough) = 0.3 nm
kappa = 4.70 nm^-1
planes 1->2, first at 0.14 nm: 0.464 eV
planes 4->5, first at 0.56 nm: 0.905 eV
planes 8->9, first at 1.13 nm: 1.296 eV
planes 12->13, first at 1.69 nm: 1.428 eV
static dielectric constant (rough) = 12.9
lineup change, relaxed lattice = 1.241 eV
Ge dielectric constant (rough) = 16.0
lineup change, Ge-like pair = 0.909 eV
band gap (rough) = 1.42 eV
starting n-barrier (rough) = 0.80 eV
linear n-barrier, proton outward = -0.67 eV
linear n-barrier, proton inward = 2.27 eV
fraction to conduction edge = 0.54
fraction to valence edge = 0.42
distance of pair centre from metal = 1.20 nm
electron mass (rough) = 0.067 m_e
hole mass (rough) = 0.5 m_e
electron filling depth = 0.51 eV
electron sheet density = 9.2e+12 cm^-2
electron surface field = 1.29 MV/cm
shift left with electrons = 1.31 eV
hole filling depth = 0.38 eV
hole sheet density = 2.8e+13 cm^-2
hole surface field = 3.95 MV/cm
shift left with holes = 1.00 eV
```
